# The steady-state i-DFT map and diagonal Coulomb-blockade steps of one level

## Result

An interacting region with gate potential $v$ is connected to two leads at temperature $T$. The left lead has chemical potential $V/2$, the right lead $-V/2$. The particle current $I$ is positive from left to right. Formulas use $\hbar=e=k_B=1$, and $f(x)=1/(e^{x/T}+1)$.

**General map.** Under the assumptions stated below, and for gates in a compact convex set, there is a bias $V_0>0$ such that
$$(v,V)\longleftrightarrow(n,I)\qquad(|V|<V_0)$$
is one-to-one. Density and current then determine gate and bias.

**Single level.** Let a spin-degenerate level $v$ have repulsion $U$ and tunnelling rates $\gamma_L,\gamma_R\ll T$. To leading order in the rates the map is one-to-one for all $V$. With $N$ the electron number, define
$$M_L=N+\frac{I}{\gamma_L},\qquad M_R=N-\frac{I}{\gamma_R},$$
and, for $a=L,R$,
$$h_a=\frac U2+\frac T2\ln\frac{2-M_a}{M_a}+T\,\mathrm{arsinh}\,\frac{M_a+N-2+e^{-U/T}(M_a-N)}{2e^{-U/2T}\sqrt{M_a(2-M_a)}} .\tag{1}$$
The exchange-correlation (xc) potentials are
$$v_{\rm Hxc}=\frac{h_L+h_R}{2},\qquad V_{\rm xc}=h_R-h_L .\tag{2}$$
For $T\ll U$ and $\gamma_L=\gamma_R=\gamma/2$ they become steps on two diagonals of the $(N,I)$ plane:
$$v_{\rm Hxc}=\frac U2\sum_{s=\pm}\theta\!\left(N+\frac{sI}{\gamma}-1\right),\qquad V_{\rm xc}=-U\sum_{s=\pm}s\,\theta\!\left(N+\frac{sI}{\gamma}-1\right).\tag{3}$$

## The map from density and current to gate and bias

Let the gate have finitely many components $v_i$, coupled to densities $n_i$. Assume that the steady state is unique, that $n$ and $I$ are continuously differentiable in $(v,V)$, that the state at $V=0$ is the thermal one, and that the zero-bias conductance $G=\partial I/\partial V$ is positive.

**Sign of the static response.** A change $\delta H=\sum_i\delta v_i n_i$ alters the thermal weight by
$$\delta e^{-H/T}=-\int_0^{1/T}\!d\tau\,e^{-(1/T-\tau)H}\,\delta H\,e^{-\tau H}.$$
Here $H$ includes the chemical-potential term. Take matrix elements between eigenstates $a,b$ with energies $E_a,E_b$ and probabilities $p_a,p_b$, integrate over $\tau$, and include the change of the normalization. With $\chi_{ij}=\partial n_i/\partial v_j$ and $B=\delta H-\langle\delta H\rangle$ this gives
$$\sum_{ij}\delta v_i\chi_{ij}\delta v_j=-\sum_{ab}\frac{p_a-p_b}{E_b-E_a}\,|B_{ab}|^2 .$$
For $E_a=E_b$ the fraction is replaced by its limit $p_a/T$. Every weight is positive, because the lower state is the more probable. The sum is therefore negative unless $B=0$. For infinite leads I assume that this strict inequality survives.

**Local inversion.** At $V=0$ the current is zero for every gate, so $\partial I/\partial v_i=0$. The Jacobian is block triangular:
$$J=\begin{pmatrix}\chi&\partial n/\partial V\\0&G\end{pmatrix},\qquad \det J=G\det\chi\neq0 .$$
The inverse function theorem makes the map one-to-one near each point $(v,0)$.

**Extension to a strip.** Two gates $v\ne v'$ cannot share a density at $V=0$. Integrating the response along the straight line between them, which stays in the convex set, gives
$$\sum_i(v'_i-v_i)(n'_i-n_i)=\int_0^1\!d\lambda\sum_{ij}(v'_i-v_i)\,\chi_{ij}(\lambda)\,(v'_j-v_j)<0 .$$
Suppose now that no $V_0$ exists. Then there are pairs of distinct points with equal $(n,I)$ and biases tending to zero. By compactness a subsequence converges to $(v,0)$ and $(v',0)$. These limits have equal densities, so $v=v'$. Both members of a pair finally lie in one neighbourhood where the map is one-to-one, which is a contradiction.

The argument does not say how large $V_0$ is. An interacting double dot illustrates this. In units of $T$ its levels are $-2.5$ and $-1$, the on-site repulsion is 4, the inter-site repulsion 1, the hopping 1 and each lead rate 0.01. The eigenvalues of $\chi$ are $-0.226$ and $-0.138$, and $G$ is 0.102 times the lead rate. The determinant keeps its sign at $V=0.5$, 2 and 6, where it has fallen to 0.44 of its zero-bias value. The dot is asymmetric, and for the opposite polarity the ratio is $0.25$ at $V=-2$ and $-1.27$ at $V=-6$. A continuously differentiable one-to-one map cannot have a determinant of both signs, so the map folds between these two biases and $V_0<6T$ for these gates. The restriction to small bias is therefore needed in general.

## Kohn-Sham system

Assume that the same $(n,I)$ is produced by non-interacting electrons with gate $v_s$ and bias $V_s$. Define
$$v_{\rm Hxc}[n,I]=v_s[n,I]-v[n,I],\qquad V_{\rm xc}[n,I]=V_s[n,I]-V[n,I].$$
The Kohn-Sham equations are then
$$n_i=2\!\int\!\frac{d\omega}{2\pi}\left[f\!\left(\omega-\tfrac{V_s}{2}\right)A_i^L(\omega)+f\!\left(\omega+\tfrac{V_s}{2}\right)A_i^R(\omega)\right],$$
$$I=2\!\int\!\frac{d\omega}{2\pi}\,\mathcal T(\omega)\left[f\!\left(\omega-\tfrac{V_s}{2}\right)-f\!\left(\omega+\tfrac{V_s}{2}\right)\right].$$
$A_i^a$ is the part of the local spectral function fed by lead $a$, $\mathcal T$ is the transmission, and the factor 2 counts spin. Both $A_i^a$ and $\mathcal T$ are computed with $v_s$.

At $I=0$ both systems are in equilibrium, so $V_{\rm xc}[n,0]=0$ for every density in the domain. Differentiate $I=I_s(v_s,V+V_{\rm xc})$ with respect to $V$ at $V=0$. The term with $\partial I_s/\partial v_s$ vanishes because $I_s=0$ at zero bias for every $v_s$. The term with $\partial V_{\rm xc}/\partial n$ vanishes for the reason just given. What remains is
$$G=G_s\left(1+\frac{\partial V_{\rm xc}}{\partial I}G\right)\quad\Longrightarrow\quad G=\frac{G_s}{1-G_s\,\partial V_{\rm xc}/\partial I}.\tag{4}$$
Equivalently, $1/G=1/G_s-\partial V_{\rm xc}/\partial I$: the slope of the xc bias separates the true resistance from the Kohn-Sham resistance $1/G_s$.

## The interacting level

Let $P_0,P_1,P_2$ be the probabilities of zero, one and two electrons, with $P_1$ summed over spin. Measured from each chemical potential, the level lies at
$$x_L=v-\frac V2,\qquad x_R=v+\frac V2 .$$
Lead $a$ adds an electron to the empty level at rate $2\gamma_af(x_a)$, since either spin may enter. It adds a second one at rate $\gamma_af(x_a+U)$. The reverse rates are $\gamma_a[1-f(x_a)]$ and $2\gamma_a[1-f(x_a+U)]$. The net inflow from lead $a$ is
$$\begin{aligned}
I_a&=\gamma_a\{2f(x_a)P_0-[1-f(x_a)]P_1+f(x_a+U)P_1-2[1-f(x_a+U)]P_2\}\\
&=\gamma_a\{f(x_a)(2P_0+P_1)+f(x_a+U)(P_1+2P_2)-(P_1+2P_2)\}.
\end{aligned}$$
Now $P_1+2P_2=N$, and normalization gives $2P_0+P_1=2-N$. Hence
$$I_a=\gamma_a(M_a-N),\qquad M_a=(2-N)f(x_a)+Nf(x_a+U).\tag{5}$$
In the steady state $I_L=I$ and $I_R=-I$, which gives the stated relations between $M_a$, $N$ and $I$. Setting $I_L+I_R=0$ also gives
$$N=\frac{2\bar f_0}{1+\bar f_0-\bar f_U},\qquad \bar f_0=\sum_a\frac{\gamma_a}{\gamma}f(x_a),\quad \bar f_U=\sum_a\frac{\gamma_a}{\gamma}f(x_a+U),\tag{6}$$
with $\gamma=\gamma_L+\gamma_R$.

**Inversion at any bias.** Choose $(N,I)$ with $0<M_L<2$ and $0<M_R<2$. Their weighted mean is $N$, so $0<N<2$. At fixed $N$ the right side of (5) falls strictly from 2 to 0 as $x_a$ rises. Each $M_a$ therefore fixes one $x_a$, and
$$v=\frac{x_L+x_R}{2},\qquad V=x_R-x_L .$$
These potentials reproduce the chosen $N$, because the steady-state condition is linear in $N$ and has the single solution (6). For equal rates the domain is the diamond $|I|<(\gamma/2)\min(N,2-N)$.

## Closed form of the xc potentials

For a non-interacting level the spectral function is a Lorentzian of full width $\gamma$. For $\gamma\ll T$ it acts as a delta function, and the Kohn-Sham equations reduce to
$$M_a=2f(s_a),\qquad s_L=v_s-\frac{V_s}{2},\quad s_R=v_s+\frac{V_s}{2}.$$
Put $h_a=s_a-x_a$. Subtraction gives $h_L=v_{\rm Hxc}-V_{\rm xc}/2$ and $h_R=v_{\rm Hxc}+V_{\rm xc}/2$, which is (2). Each lead sees its own level shift. The mean shift is a gate potential and the difference is a bias.

To find $h_a$, drop the lead index and set $y=e^{x/T}$, $u=e^{U/T}$. Equation (5) reads
$$M=\frac{2-N}{1+y}+\frac{N}{1+uy}.$$
Multiplying by both denominators gives
$$M+M(1+u)y+Muy^2=2+[(2-N)u+N]y,$$
$$Muy^2+by-(2-M)=0,\qquad b=u(M+N-2)+M-N .$$
The product of the roots is negative, so one root is positive:
$$y=\frac{-b+\sqrt{b^2+4Mu(2-M)}}{2Mu}.$$
Substitute $b=2\sqrt{Mu(2-M)}\,\sinh\phi$. The square root becomes $2\sqrt{Mu(2-M)}\cosh\phi$, and $\cosh\phi-\sinh\phi=e^{-\phi}$, so
$$y=\sqrt{\frac{2-M}{Mu}}\;e^{-\phi}.$$
The Kohn-Sham relation gives $e^{s/T}=(2-M)/M$. Therefore
$$h=T\ln\frac{2-M}{M}-T\ln y=\frac T2\ln\frac{2-M}{M}+\frac U2+T\phi .$$
Dividing numerator and denominator of $\sinh\phi$ by $u$ produces (1).

**Bounds.** Equation (5) is an average of $2f(x)$ and $2f(x+U)$ with weights $1-N/2$ and $N/2$. Since $M=2f(x+h)$, it follows that $0<h<U$. This supplies a bracket for numerical root finding.

## Why the steps are diagonal

Define the distance from the step of lead $a$ as $\Delta_a=M_a+N-2$, that is,
$$\Delta_L=2\left(N+\frac{I}{2\gamma_L}-1\right),\qquad \Delta_R=2\left(N-\frac{I}{2\gamma_R}-1\right).$$
Hold $N$ and $I$ fixed inside the domain, off these lines, and lower $T$. The argument of arsinh grows without bound, and $\mathrm{arsinh}\,z\to\mathrm{sgn}(z)\ln|2z|$. Equation (1) becomes
$$h_a\simeq\begin{cases}T\ln\dfrac{2-M_a}{2-M_a-N},&\Delta_a<0,\\[2mm]U+T\ln\dfrac{M_a+N-2}{M_a},&\Delta_a>0.\end{cases}\tag{7}$$
Hence $h_a\to U\theta(\Delta_a)$, and (2) gives (3) for equal rates.

The cause can be read from (5). A cold lead can supply at most $M_a=2-N$ through the lower transition $v$. A larger $M_a$ requires the upper transition $v+U$ to conduct, and the true level must then lie lower by $U$. The non-interacting level has one transition, so its potential must make up the difference.

At zero current the two lines meet at $N=1$. There $v_{\rm Hxc}$ jumps by $U$, the usual derivative discontinuity. A current with $|I|<\gamma/3$ splits this jump into two jumps of $U/2$ at $N=1\mp I/\gamma$. Between them, for $I>0$, $v_{\rm Hxc}=U/2$ and $V_{\rm xc}=-U$. Outside them $V_{\rm xc}=0$. For $|I|>\gamma/3$ both points lie outside the diamond, and every reachable density lies between the two lines.

Unequal rates were included in 600 lead shifts computed from the master equation at $U=100T$. The diagonal rule placed all of them on the correct side of the step. A rule with a step at $N=1$ alone misplaced 144.

**Fixed potentials instead of fixed density.** If the chemical potential of lead $a$ lies between $v$ and $v+U$, then as $T\to0$ one has $f(x_a)=1$ and $f(x_a+U)=0$, hence $M_a=2-N$. The state then lies on the step line itself. For one such lead, with the other above neither transition and with equal rates, (6) gives $N=2/3$ and (5) gives $I=\gamma/3$, so $N+I/\gamma=1$ for $V>0$. On a blockade plateau $h_a$ therefore tends to $-x_a$, a value between 0 and $U$. Unless $x_a$ is close to $-U/2$, the distance from the line shrinks more slowly than the central width $e^{-U/2T}$, so the state sits on the logarithmic shoulder described by (7). An implementation that keeps the sharp function (3) loses the information that fixes $h_a$ there.

## Solving the Kohn-Sham equations

At fixed $N$, let angle brackets denote the average with weights $1-N/2$ and $N/2$ over the two values $f(x)$ and $f(x+U)$. Then $\langle f\rangle=M/2\equiv m$. Differentiating $M=2f(s)$ and (5), with $f'=-f(1-f)/T$, gives
$$\frac{\partial h}{\partial M}=\frac{ds}{dM}-\frac{\partial x}{\partial M}=\frac T2\left[\frac1{\langle f(1-f)\rangle}-\frac1{m(1-m)}\right]>0 .\tag{8}$$
The sign follows from $\langle f^2\rangle>m^2$. At fixed $M$, a larger $N$ puts more weight on the smaller value $f(x+U)$, so $x$ must fall and $h$ must rise.

This gives a safe algorithm for prescribed $v$ and $V$:

1. Choose a trial $N$. For each lead solve $s-x_a=h(N,2f(s))$ between $s=x_a$ and $s=x_a+U$. The left side rises with $s$ and the right side falls, so the root is unique.
2. Form $M_a=2f(s_a)$ and the residual $\sum_a(\gamma_a/\gamma)M_a-N$.
3. Change $N$ until the residual vanishes. A larger $N$ raises $h_a$ and $s_a$ and lowers $M_a$, so the residual falls strictly and has one zero.
4. Obtain $I=\gamma_L(M_L-N)$.

When $M_a$ is close to 2, evaluate $2-M_a$ as $2f(-s_a)$ to avoid cancellation. If $e^{-U/2T}$ underflows, use (7) away from the lines. On a plateau $M_a+N-2$ can fall below rounding error much earlier. In double precision, (1) evaluated from given $(N,I)$ can be wrong by about $2T$ at $U=80T$. The iteration above still returns $N$ accurately, and $h_a$ is then taken as $s_a-x_a$.

## Conductance in the blockade

For equal rates, $I_s=(\gamma/2)[f(v_s-V_s/2)-f(v_s+V_s/2)]$. With $f(v_s)=N/2$ this yields
$$G_s=\frac{\gamma}{8T}N(2-N),$$
which is largest at $N=1$, where the interacting level is blocked. Since $M_L=N+2I/\gamma$ and $M_R=N-2I/\gamma$, the slope is $\partial V_{\rm xc}/\partial I=-(4/\gamma)\,\partial h/\partial M$. Insert (8) with $m=N/2$ into $1/G=1/G_s-\partial V_{\rm xc}/\partial I$. The term $1/G_s$ cancels the second term of (8), leaving
$$G=\frac{\gamma}{2T}\langle f(1-f)\rangle .$$
At the valley centre $v=-U/2$ both values of $f(1-f)$ equal $1/[4\cosh^2(U/4T)]$, so $G/G_s=1/\cosh^2(U/4T)$. The slope of $V_{\rm xc}$ produces the whole blockade in this model.

## Worked example

Take $U=20$ meV, $\gamma=0.01$ meV with equal rates, and a temperature of 20 K. Then $k_BT=1.72$ meV, and the unit of electric current is $e\gamma/\hbar=2.43$ nA.

**A plateau.** For $v=-6$ meV and $V=20$ mV, $x_L=-16$ meV and $x_R=4$ meV. The upper transition lies at 4 meV for the left lead and 24 meV for the right. With $f(4\text{ meV})=0.089$, the averages in (6) are $\bar f_0=0.545$ and $\bar f_U=0.045$, so
$$N=\frac{2\times0.545}{1+0.545-0.045}=0.73 .$$
The current is 0.745 nA, or $0.306\gamma$, and $N+I/\gamma=1.03$. The cold values are $2/3$, $\gamma/3$ and 1. The potentials are $v_{\rm Hxc}=7.8$ meV and $V_{\rm xc}=-13.9$ mV, hence $h_L=7.8+7.0=14.8$ meV. The state lies about eleven thermal half-widths $e^{-U/2T}$ from the step line, on the logarithmic shoulder, where (7) already gives 14.8 meV and the sharp formula gives 20 meV. The shift places the Kohn-Sham level 1.2 meV below the left chemical potential, as a fractional $M_L$ requires.

**A cut at fixed current.** Hold $I=0.2\gamma=0.487$ nA. The steps should lie at $N=0.8$ and $1.2$. At $N=1$, $M_L=1.4$ and $M_R=0.6$, and (7) gives
$$h_L=20+1.72\ln\frac{0.4}{1.4}=17.8\text{ meV},\qquad h_R=1.72\ln\frac{1.4}{0.4}=2.2\text{ meV}.$$
Thus $v_{\rm Hxc}=10.0$ meV (0.735 mRy) and $V_{\rm xc}=-15.7$ mV (an energy of $-1.15$ mRy). The sharp formula gives $-20$ mV. The difference comes from the logarithms in (7), which fade in proportion to $T$ even though the central part of the step is exponentially narrow.

**The valley.** At $v=-10$ meV the Kohn-Sham conductance is 177 nS and the true one 2.12 nS. Equation (4) recovers the latter. At 4 mV bias $V_{\rm xc}=-3.94$ mV, so the Kohn-Sham electrons feel about 0.06 mV.

## Validity and real devices

Equation (1) neglects the lifetime width of the level. Its thermal step has a half-width in $N\pm I/\gamma$ of order $e^{-U/2T}$, from setting the arsinh argument to one. A Lorentzian tail at distance $U/2$ changes an occupation by about $\gamma/(\pi U)$. A sufficient, cautious condition for a reliable step width is therefore
$$\frac{\gamma}{U}\ll e^{-U/2T}.$$
Here the two sides are $5\times10^{-4}$ and $3\times10^{-3}$. Replacing each Fermi function in (5) by its Lorentzian average changes the valley conductance by 1.3% relative to the master-equation value. This estimate contains only cotunnelling without spin flip. With $d=U/2$, the two non-flip amplitudes are $1/d$ each and the spin-flip amplitude is $2/d$, so deep in the valley the sum of squares is $6/d^2$ instead of $2/d^2$. A second-order estimate with spin flips gives about 3.6% at 20 K. With $U$ and $\gamma$ held fixed, the two scales become equal near 15 K. The tails cancel at the centre of the step, so the error in the width grows more slowly than this suggests. At zero current the Lorentzian average widens the half-width by 1% at 20 K, 5% at 15 K, 14% at 13 K and 57% at 11 K. It counts the virtual charge fluctuations in the valley at only half their weight. The free energy to second order in the tunnelling gives twice as much, 2.4%, 11%, 28% and 115%, and at lower temperature (1) makes the steps much too narrow. The valley conductance is underestimated already at 20 K, and increasingly so on cooling, because its thermal part falls exponentially while the tunnelling tails remain. The condition above concerns the step width only. Near the edge of the domain, where $M_a$ or $2-M_a$ is exponentially small, the tails dominate that small quantity and (1) fails at finite $\gamma$. At $v=-10$ meV and 20 K, Lorentzian broadening of both systems shifts $V_{\rm xc}$ from $-17.6$ mV by about 0.1 mV at 40 mV bias, 1 mV at 50 mV and 7 mV at 60 mV. Kondo correlations, which arise at low temperature, are absent altogether.

The repulsion and an orbital spacing of 50 meV are rough values for a self-assembled InAs quantum dot between electrodes. The rate is a choice; couplings in such devices vary widely. For the biases considered, up to 40 mV, the largest thermal factor for entering the next orbital of the empty dot is $9\times10^{-6}$. Equal coupling is the assumption a real contact readily breaks. At the same total rate and current, a division with 60% on the left lead moves the left step from $N=0.80$ to $0.83$ and the right step from $1.20$ to $1.25$. The reverse division moves them to $0.75$ and $1.17$. Phonons are left out and their effect is not estimated, so the values at high bias describe the electronic model alone. The numerical output lists the remaining operating points and the full cut.

## Computed results

```
DOUBLE DOT (energies in units of kT)
response eigenvalues: -0.2255 -0.1378
zero-bias conductance / lead rate: 0.10201
largest |dI/dgate| / lead rate at V=0: 1.7e-12
det J(V)/det J(0) at V = 0.5, 2, 6: 1.1082 1.1332 0.4413
starts that recover the gates and bias: 8 of 8
SINGLE LEVEL TESTS
largest error of closed-form shift (U=8 kT): 2.4e-14 kT
cold limit, lead shifts tested: 600
misplaced by diagonal lines: 0
misplaced by a step at N=1 only: 144
EXAMPLE INPUTS
U = 20.0 meV, gamma = 0.010 meV, T = 20 K
kT = 1.7235 meV, gamma/kT = 0.00580
current unit e*gamma/hbar = 2.4341 nA
OPERATING POINTS: v/meV V/mV | N I/nA | N+I/g N-I/g | vHxc Vxc/meV
-6 20 | 0.7262 0.7453 | 1.0324 0.4201 | 7.811 -13.947
-10 4 | 1.0000 0.0105 | 1.0043 0.9957 | 10.000 -3.941
-14 20 | 1.2738 0.7453 | 1.5799 0.9676 | 12.189 -13.947
-10 40 | 1.0000 1.2134 | 1.4985 0.5015 | 10.000 -17.606
CUT AT I = 0.2 gamma = 0.4868 nA (meV)
N | vHxc Vxc | sharp-step vHxc Vxc
0.5 | 0.785 -0.518 | 0.0 0.0
0.7 | 1.753 -1.677 | 0.0 0.0
0.8 | 5.423 -8.457 | 5.0 -10.0
0.9 | 9.177 -15.195 | 10.0 -20.0
1.0 | 10.000 -15.682 | 10.0 -20.0
1.1 | 10.823 -15.195 | 10.0 -20.0
1.2 | 14.577 -8.457 | 15.0 -10.0
1.3 | 18.247 -1.677 | 20.0 0.0
1.5 | 19.215 -0.518 | 20.0 0.0
at N=1 on this cut: vHxc = 0.7350 mRy, Vxc = -1.1526 mRy
ZERO-BIAS CONDUCTANCE: v/meV | N | true, Kohn-Sham, corrected /nS
-10 | 1.0000 | 2.1203 176.5434 2.1203
-3 | 0.9194 | 48.4575 175.3964 48.4574
SIZE OF WHAT IS NEGLECTED
thermal step scale exp(-U/2kT) = 3.021e-03
tunnelling scale gamma/U = 5.000e-04
broadening: max change of N = 2.4e-04, of I = 3.7e-04 nA
broadening: relative change of valley conductance = 1.26e-02
next orbital at 50 meV: largest thermal factor = 9.1e-06
left step on the cut: N = 0.8000 (equal rates), 0.8333 (60:40)
```
